\section*{Finding a mobility edge from two thermopower readings}

\subsection*{Problem}
A model film of n-type amorphous In-Ga-Zn oxide gave the Seebeck coefficients below. The data were made for this exercise and rounded; the standard uncertainties are independent.

\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $S$ (mV/K) & uncertainty (mV/K)\\
$T_1=20$ & $-0.0240$ & $0.0005$\\
$T_2=300$ & $-0.165$ & $0.002$
\end{tabular}
\end{center}

The transport function is $\Xi\propto(E-E_c)^\nu$ above the mobility edge $E_c$ and zero below, with $\nu>0$. Take $\nu$ and $\Delta=\mu-E_c$ as independent of temperature, and the cold reading as metallic, $\Delta\gg kT_1$. Find $\nu$ and $\Delta$ with their uncertainties.

\subsection*{Thermopower}
Let $q>0$ be the elementary charge and $f$ the Fermi function. For electrons,
\begin{equation}
S=-\frac{1}{qT}\,\frac{\int \Xi\,(E-\mu)(-\partial f/\partial E)\,dE}{\int \Xi\,(-\partial f/\partial E)\,dE}.
\end{equation}
Set $x=(E-E_c)/kT$, $z=\Delta/kT$ and $s=-qS/k$. Let $\langle\cdot\rangle$ be the average over $x>0$ with weight $x^\nu(-\partial f/\partial x)$. Then $s=\langle x\rangle-z$, and integration by parts gives
\begin{equation}
s(\nu,z)=(\nu+1)\frac{F_\nu(z)}{F_{\nu-1}(z)}-z,\qquad
F_j(z)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-z}}.
\label{eq:s}
\end{equation}

\begin{itemize}
\item At $\mu=E_c$, $F_j(0)=\eta(j+1)$, the Dirichlet eta function, so $s=(\nu+1)\eta(\nu+1)/\eta(\nu)$. For $\nu=1$, $|S|=0.205$ mV/K.
\item For $z\to-\infty$, $F_j\to e^z$ and $s\to\nu+1-z$.
\item For $z\to+\infty$, expanding $x^\nu$ about $z$ and using $\int u^2(-\partial f/\partial u)\,du=\pi^2/3$, with $u=x-z$, gives $s\to\pi^2\nu/(3z)$.
\end{itemize}

\subsection*{Inversion}
The metallic limit fixes $\Delta/\nu$ from the cold reading $s_1$. At $T_2$ this means
\begin{equation}
z_2=b\nu,\qquad b=\frac{\pi^2T_1}{3s_1T_2}=0.787.
\end{equation}
A second reading in the metallic limit would again give $\Delta/\nu$, so the hot reading must go into the full formula \eqref{eq:s}:
\begin{equation}
s(\nu,b\nu)=s_2=1.91.
\end{equation}
Numerical solution between $\nu=1/2$ and $\nu=3$ gives $\nu=1.11$, hence $z_2=0.873$ and $\Delta=b\nu kT_2=22.6$ meV.

Check the premise: $\Delta/kT_1=13.1$, and \eqref{eq:s} reproduces the cold reading within its uncertainty.

\subsection*{Errors}
Differentiating the weight of the average at $T_2$ gives two covariances:
\begin{equation}
P=\frac{\partial s}{\partial\nu}=\langle x\ln x\rangle-\langle x\rangle\langle\ln x\rangle,
\end{equation}
\begin{equation}
D=\frac{\partial s}{\partial z}=\langle xt\rangle-\langle x\rangle\langle t\rangle-1,\qquad t=\tanh\frac{x-z_2}{2}.
\end{equation}
Since $\delta b/b=-\delta s_1/s_1$, linearising $s(\nu,b\nu)=s_2$ yields
\begin{equation}
\delta\nu=\frac{\delta s_2+z_2D\,\delta s_1/s_1}{P+bD},\qquad
\frac{\delta\Delta}{\Delta}=\frac{\delta\nu}{\nu}-\frac{\delta s_1}{s_1}.
\end{equation}
Here $P=0.870$ and $D=-0.562$. Insert $\delta\nu$ into the second relation before adding in quadrature, because $\delta\nu$ and $\delta s_1$ are correlated:
\begin{equation}
\frac{u_\Delta}{\Delta}=\sqrt{\left(\frac{u_{s_2}}{\nu(P+bD)}\right)^2+\left(\frac{z_2D}{\nu(P+bD)}-1\right)^2\left(\frac{u_{s_1}}{s_1}\right)^2}.
\end{equation}

\textbf{Result:} $\nu=1.11\pm0.06$ and $\mu-E_c=(22.6\pm1.5)$ meV. The hot reading contributes the larger part of the uncertainty in $\nu$.